# Hafnium solubility over hafnia in fluoride solutions and its fluoride order, part 2

Excess hafnia is in equilibrium with an acid fluoride solution, and we ask how the total dissolved hafnium \(S\) depends on the fluoride supplied. Concentrations are in mol/L, \(h=[\mathrm{H^+}]\), pH is \(-\log_{10}h\), and \(f=[\mathrm{F^-}]\) is free fluoride. The constants are conditional, for one temperature and ionic medium. The solid fixes the bare ion:

\[
[\mathrm{Hf^{4+}}]=K_s h^4 .
\]

Each dissolved species contains one hafnium atom, \(i\) fluorides and \(j\) hydroxides, and has the concentration

\[
c_{ij}=B_{ij}\,f^i h^{-j}\,K_sh^4,\qquad B_{i0}=\beta_i .
\]

Here \(\beta_i=K_1K_2\cdots K_i\), with stepwise fluoride constants \(K_i\). \(S\) is the sum of all \(c_{ij}\). Angle brackets are averages over dissolved hafnium, and the order in free fluoride at fixed \(h\) is \(n=\langle i\rangle\).

The total dissolved fluoride \(C\), counted as F atoms, is the amount charged to the bath:

\[
C=f+[\mathrm{HF}]+2[\mathrm{HF_2^-}]+nS .
\]

The acid constant is \(K_a=hf/[\mathrm{HF}]\), and the bifluoride constant is \(K_{\mathrm b}=[\mathrm{HF_2^-}]/([\mathrm{HF}]f)\), listed as K2 (4.0 L/mol) in the computed values. Differentiating the balance gives

\[
D\equiv\left(\frac{\partial C}{\partial\ln f}\right)_h=f+[\mathrm{HF}]+4[\mathrm{HF_2^-}]+S\langle i^2\rangle ,
\]

and the order in total fluoride is

\[
m\equiv\left(\frac{\partial\ln S}{\partial\ln C}\right)_h=\frac{n}{D/C}=\frac{nC}{D}.
\]

When hafnium holds nearly all the fluoride,

\[
m\to\frac{n^2}{\langle i^2\rangle}\le1 .
\]

The example uses rough constants: \(\log_{10}K_i\) for \(i=1\) to 6 is 9.0, 7.5, 6.5, 5.5, 5.0 and 4.0, and the hydrolysis constants \(B_{0j}\) for \(j=1\) to 4 have logarithms 0, −2, −6 and −10. At pH 1 the fluoride-free species have the combined weight \(w_0\approx12.0\), relative to the bare ion. Mixed species, with both fluoride and hydroxide, are left out unless stated; their constants are then estimated statistically from the unmixed ones.

**Q.** Show me one bath in full.

**A.** Take \(C=10^{-4}\) mol/L at pH 1, with the rough values \(K_s=10^{-7}\), \(K_a=10^{-3.2}\) and \(K_{\mathrm b}=4\) L/mol. The fluoride balance must be solved numerically and gives \(f=6.197\times10^{-7}\) mol/L. The prefactor is \(K_sh^4=10^{-7}\times10^{-4}=10^{-11}\) mol/L. The weights \(\beta_if^i\) for \(i=1\) to 6 are 620, 12 140, 23 800, 4660, 289 and 2. With the fluoride-free 12 they add up to about 41 530, so

\[
S=10^{-11}\times41\,530=4.15\times10^{-7}\ \text{mol/L}.
\]

The weighted mean of \(i\) is \(n=2.80\), and the mean of \(i^2\) is 8.31. The bound fluoride is \(nS=1.16\times10^{-6}\) mol/L, or 1.16% of \(C\). Bifluoride is negligible here: \(K_{\mathrm b}f[\mathrm{HF}]\) is about \(2\times10^{-10}\) mol/L. The remaining fluoride is \(9.88\times10^{-5}\) mol/L, and

\[
D=9.88\times10^{-5}+4.15\times10^{-7}\times8.31=1.023\times10^{-4}\ \text{mol/L}.
\]

Thus \(m=2.80/1.023=2.74\). Binding only one percent of the fluoride has lowered the order by about two percent, since bound fluoride enters \(D\) with the extra factor \(\langle i^2\rangle/n\).

**Q.** And over the range from rinse water to etch bath?

**A.** At fixed pH 1 the results are as follows, with \(C\) and \(S\) in mol/L and \(\phi=nS/C\) the fraction of fluoride bound to hafnium.

| \(C\) | \(S\) | \(n\) | \(m\) | \(\phi\) |
|---|---|---|---|---|
| 1e-6 | 1.95e-10 | 0.45 | 0.45 | 0.0001 |
| 1e-5 | 2.24e-9 | 1.73 | 1.73 | 0.0004 |
| 1e-4 | 4.15e-7 | 2.80 | 2.74 | 0.012 |
| 1e-3 | 1.17e-4 | 3.71 | 1.65 | 0.43 |
| 1e-2 | 2.12e-3 | 4.17 | 1.06 | 0.88 |
| 1e-1 | 2.18e-2 | 4.49 | 0.99 | 0.98 |

The order in free fluoride rises throughout. The order in total fluoride goes through a maximum of 2.84 at \(C=1.7\times10^{-4}\) mol/L and then falls to about one. At that maximum \(n=3.04\) and only 3.3% of the fluoride is bound. In this bath the pentafluoride is the largest species at \(C=0.1\) mol/L, yet no fifth-order dependence on the charged HF appears.

**Q.** Can I see from the table itself that \(m\) is a slope of \(S\)?

**A.** Use the last two rows. A tenfold increase of \(C\) raises \(S\) by the factor \(2.18\times10^{-2}/(2.115\times10^{-3})=10.3\). The average slope is \(\log_{10}10.3=1.01\), between the local values 1.06 and 0.99.

**Q.** At 0.1 mol/L you have \(n^2/\langle i^2\rangle=0.973\), but \(m=0.988\). Is the limit violated?

**A.** The limit assumes that all fluoride is bound, and 2.0% is not. Divide \(D\) by \(C\), again without bifluoride. The unbound part contributes \(1-\phi=0.020\). The bound part contributes

\[
\frac{S\langle i^2\rangle}{C}=\phi\,\frac{\langle i^2\rangle}{n}=0.980\times\frac{4.494}{0.973}=4.53,
\]

where \(\langle i^2\rangle/n=n/(n^2/\langle i^2\rangle)\) was used. The sum is 4.55, and \(m=4.494/4.55=0.988\). The small free reserve accounts for the difference.

**Q.** The solubility constant of a deposited film is poorly known. Does that ruin the numbers?

**A.** It depends on the fluoride regime, and the sensitivity can be derived. Keep \(C\) and \(h\) fixed and change \(K_s\). Every hafnium species is proportional to \(K_s\) as well as to \(f^i\), so

\[
d\ln S=d\ln K_s+n\,d\ln f .
\]

The balance must not change. Its variation has a part \(D\,d\ln f\) from fluoride and a part \(nS\,d\ln K_s\) from the bound term:

\[
0=D\,d\ln f+nS\,d\ln K_s\quad\Rightarrow\quad d\ln f=-\frac{nS}{D}\,d\ln K_s .
\]

Insert this in the first relation and use \(n/D=m/C\):

\[
\left(\frac{\partial\ln S}{\partial\ln K_s}\right)_{C,h}=1-\frac{n^2S}{D}=1-m\phi .
\]

It is positive, because \(D\) exceeds \(S\langle i^2\rangle\ge Sn^2\) as long as some fluoride is free. At \(C=10^{-4}\) mol/L its value is \(1-2.74\times0.0116=0.97\), so \(S\) follows \(K_s\) almost proportionally. At 0.1 mol/L it is \(1-0.988\times0.980=0.03\), and \(K_s\) hardly matters.

These are local slopes. For a film with \(K_s\) a thousand times larger, an assumed figure for an amorphous film, the full calculation gives \(S=2.8\times10^{-5}\) mol/L at \(C=10^{-4}\) mol/L. That is a factor 68 and not 1000, because the hafnium begins to exhaust the fluoride on the way. The order \(m\) drops from 2.74 to 1.17. At \(C=0.1\) mol/L the solubility rises by a factor 1.3.

**Q.** What does the solubility say about etching a wafer?

**A.** It gives the capacity of the liquid. With 210.5 g/mol and a rough density of 9.7 g/cm³, the molar volume of hafnia is 21.7 cm³/mol. A liquid layer 1 mm deep with \(C=0.1\) mol/L holds at saturation

\[
2.18\times10^{-5}\,\frac{\text{mol}}{\text{cm}^3}\times0.1\ \text{cm}\times21.7\,\frac{\text{cm}^3}{\text{mol}}=4.7\times10^{-5}\ \text{cm}=470\ \text{nm}
\]

of film. A 5 nm film fully dissolved in the same layer gives \(2.3\times10^{-4}\) mol/L of hafnium, about 1% of saturation. In this model equilibrium does not stop the etch. How fast a 5 nm film disappears is a question of surface kinetics, and the order of the etch rate need not be \(n\) or \(m\). Those describe the composition of dissolved species at equilibrium, while a rate depends on the slow step at the surface.

**Q.** Then the equilibrium order seems useless in practice.

**A.** It matters when the bath is diluted. Suppose the liquid is diluted by a factor \(\Delta\) with a rinse that keeps the pH at 1. The hafnium present falls as \(1/\Delta\), and so does \(C\), while the solubility falls with the local order \(m\). For the ratio \(r\) of hafnium present to solubility,

\[
\frac{d\ln r}{d\ln\Delta}=-1+m .
\]

The \(-1\) comes from the diluted hafnium. The \(+m\) arises because \(\ln C\) decreases by \(d\ln\Delta\), so \(\ln S\) decreases by \(m\,d\ln\Delta\), and \(S\) stands in the denominator. Where \(m>1\), dilution raises \(r\): the hafnium present falls more slowly than the solubility. Precipitation becomes possible once \(r\) exceeds one.

**Q.** May you compare with \(S(C,h)\) when no solid is left?

**A.** Yes. Without solid the bare-ion concentration is no longer \(K_sh^4\) but some other value, which then plays the part of the prefactor. The derivation of \(1-m\phi\) carries over with this value in place of \(K_sh^4\). At fixed \(C\) and \(h\), total hafnium therefore increases with the bare ion. Less hafnium than \(S\) means a bare ion below its saturation value, and more means supersaturation. The ratio \(r\) compares totals, so it marks saturation correctly at \(r=1\) but is not the ratio of the bare ion to its saturation value elsewhere: for the 5 nm film in the undiluted bath \(r\approx0.01\), while the bare ion is at about \(10^{-11}\) of \(K_sh^4\).

**Q.** How large is the effect?

**A.** For a saturated bath diluted 1000 times, from \(C=0.1\) to \(10^{-4}\) mol/L, the hafnium present is \(2.18\times10^{-5}\) mol/L and the solubility is \(4.15\times10^{-7}\) mol/L. The ratio is 52.5.

The bath with the dissolved 5 nm film starts far below saturation, at \(r\approx0.01\). It reaches \(r=1\) at a dilution of about 1400, where \(C=7.0\times10^{-5}\) mol/L and \(m=2.6\). On further dilution the ratio climbs to about 16 near a dilution of \(3.4\times10^4\), the highest value found up to \(10^5\). There \(C\) is about \(2.9\times10^{-6}\) mol/L. The maximum lies where \(m=1\), and the table shows \(m\) passing one between \(10^{-6}\) and \(10^{-5}\) mol/L. Beyond it hydrolysed hafnium, which needs no fluoride, keeps the solubility from falling as fast as the dilution.

Supersaturation permits precipitation but doesn't say that any occurs. Nucleation may be slow, and fresh liquid may carry the hafnium away first.

**Q.** Which neglected effects could move these results?

**A.** At pH 1 they are of unequal size. Statistically estimated mixed hydroxo-fluoro complexes change \(S\) at \(C=10^{-4}\) mol/L by about 1%. They matter more in the most dilute rinse, where they lower the largest ratio of hafnium to solubility from about 16 to about 14. If the constants were zero-strength values and the medium had ionic strength 0.1 mol/L, a Davies correction would raise \(S\) at \(C=10^{-4}\) mol/L by 22% and lower \(n\) from 2.80 to 2.61. It would also lower the largest ratio in the rinse from about 16 to about 4.5. A warming of 10 K with an assumed dissolution enthalpy of −50 kJ/mol would lower \(S\) at \(C=10^{-4}\) mol/L to 53% of its value if only \(K_s\) changed with temperature. At \(C=0.1\) mol/L the same warming lowers it by only 2%, as the factor \(1-m\phi\) leads one to expect. A hydrolysed tetramer, with an assumed formation constant of \(10^6\), would amount to about \(10^{-30}\) mol/L.

The pH also shifts if it isn't buffered. At \(C=0.1\) mol/L the mean complex is an anion, and neutrality requires extra protons. Saturation takes the pH from 1.00 to 0.96 and changes \(S\) by about 1%.

**Q.** How does this stand beside a real hafnia process?

**A.** Dilute HF is a real etchant for hafnia films a few nanometres thick, and the fluoride levels used here are meant for that case. The acidity is not that of HF alone: with the constants above, 0.1 mol/L HF in water has a pH of about 2.1. The bath at pH 1 therefore also contains a strong acid. The stability constants are rough, and \(K_s\) is the least certain of them, since it depends on crystallinity. Crystallised hafnia is known to dissolve slowly in dilute HF, which agrees with the view that kinetics, not capacity, controls removal. The assumption most plainly broken in practice is the single well-defined solid. The thousandfold increase of \(K_s\) considered above raises the solubility by a factor 68 at \(C=10^{-4}\) mol/L and 1.3 at 0.1 mol/L. In a more dilute rinse the factor approaches 1000. With this larger \(K_s\) the dissolved 5 nm film never reaches saturation in the acidified rinse: the ratio \(r\) stays below 0.02. For this liquid the supersaturation found above therefore refers only to a solid with the smaller \(K_s\). The bath saturated at \(C=0.1\) mol/L with the less soluble solid holds more hafnium. Diluted 1000 times, it is still below saturation for the more soluble solid, with \(r=0.78\), but near a dilution of \(2.5\times10^4\) the ratio reaches about 1.8. This small excess is not a firm prediction: with the Davies correction described above, the ratio stays below one throughout the acidified rinse. A second broken assumption is the fixed pH. A rinse with plain water changes \(h\) and \(f\) together, so the dilution of 1400 applies to an acidified rinse and must be recalculated for water.

**Q.** And when does the whole description fail?

**A.** It fails when another solid controls the hafnium, such as a fluoride or a hexafluorohafnate salt formed with cations of a buffer. The bare ion is then no longer \(K_sh^4\), and the orders change. It also fails if the ionic medium varies along with \(f\), because the constants then move during the differentiation. Within its conditions, a measured slope can be read only after one states which fluoride was varied: against free fluoride it gives the mean fluoride number, and against total fluoride it also depends on how much fluoride is held by hafnium and in bifluoride. The remaining digits and cases are in the numerical output.

## Computed values

```
Rough log10 stepwise K1..K6: [9.  7.5 6.5 5.5 5.  4. ]
Rough log10 hydrolysis constants j=1..4: [  0.  -2.  -6. -10.]
Rough log10 Ks -7.0, pKa 3.2, K2 4.0 L/mol
pH 1: lower edge of dominance, order there; peak of share
 i=0 upper edge f=1.200e-08 mol/L
 i=1 edge f=1.200e-08 mol/L, n=0.753; peak f=1.843e-08 mol/L, share=0.441
 i=2 edge f=3.162e-08 mol/L, n=1.332; peak f=1.070e-07 mol/L, share=0.596
 i=3 edge f=3.162e-07 mol/L, n=2.499; peak f=9.466e-07 mol/L, share=0.598
 i=4 edge f=3.162e-06 mol/L, n=3.643; peak f=5.626e-06 mol/L, share=0.457
 i=5 edge f=1.000e-05 mol/L, n=4.356; peak f=3.444e-05 mol/L, share=0.602
 i=6 edge f=1.000e-04 mol/L, n=5.425
pH 1 table: C, f, S in mol/L; n, m; bound F fraction; largest i
 1e-06 6.269e-09 1.954e-10 0.452 0.452 0.0001 0
 1e-05 6.268e-08 2.240e-09 1.727 1.727 0.0004 2
 1e-04 6.197e-07 4.153e-07 2.803 2.740 0.0116 3
 3e-04 1.697e-06 8.896e-06 3.291 2.656 0.0976 3
 1e-03 3.546e-06 1.170e-04 3.712 1.650 0.4344 4
 1e-02 7.392e-06 2.115e-03 4.171 1.062 0.8821 4
 1e-01 1.266e-05 2.180e-02 4.494 0.988 0.9798 5
Maximum m=2.836 at C=1.701e-04 mol/L; n=3.041, bound fraction=0.033
Fully bound limit n^2/<i^2> at C=0.1 mol/L: 0.9726
Saturated 0.1 mol/L bath diluted 1000x at pH 1: Hf/S=52.50
HfO2: 210.5 g/mol, rough 9.7 g/cm3, 21.70 cm3/mol
Film saturating 1 mm of 0.1 mol/L bath: 473.2 nm
Hf from 5 nm film in 1 mm liquid: 2.304e-04 mol/L
First saturation in pH 1 rinse: dilution 1420x, C=7.044e-05 mol/L, m=2.618
Largest Hf/S up to 1e5x dilution: 16.19 at 3.55e+04x
pH 3 dominant classes: [0, 3, 4, 5, 6]; first edge f=4.946e-07 mol/L
 order there: 1.752, with mixed species 1.641
Assumed: ionic strength 0.1 mol/L, amorphous log Ks +3,
 enthalpy -50 kJ/mol, 298.15 to 308.15 K: log Ks shift -0.284
Neglected effects at pH 1, C=1e-04 mol/L: S in mol/L, n, m
 base: 4.153e-07, 2.803, 2.740
 mixed: 4.206e-07, 2.789, 2.727
 Davies: 5.085e-07, 2.612, 2.549
 amorphous: 2.808e-05, 2.329, 1.166
 10 K warmer: 2.192e-07, 2.806, 2.772
Neglected effects at pH 1, C=1e-01 mol/L: S in mol/L, n, m
 base: 2.180e-02, 4.494, 0.988
 mixed: 2.181e-02, 4.493, 0.988
 Davies: 2.075e-02, 4.731, 0.985
 amorphous: 2.862e-02, 3.481, 0.958
 10 K warmer: 2.136e-02, 4.572, 0.992
Unbuffered saturation at C=0.1 mol/L: pH 1.000 to 0.962, S=2.201e-02 mol/L
Hf4(OH)8 with assumed constant 1e6 at pH 1: 1.0e-30 mol/L
```
